# How Frozen Donor Correlations Reduce Remote-Donor Scattering in Two-Dimensional Electron Gases

## The decision

To calculate the mobility of a modulation-doped layer, one must decide whether the charged donors scatter independently. If they do, the scattering rates of single donors are added. If the charges had arranged themselves under their mutual repulsion before they froze, the rate must be weighted by their structure factor. In the example below this changes the donor-limited mobility by a factor of about 20.

The correction depends on the rate in question. With $q_0$ defined below and $d$ the distance from donors to electrons, correlations multiply the transport rate by $3/(2q_0d)$ and the single-particle rate by $1/(2q_0d)$. These are leading terms for large $q_0d$, small-angle scattering and strong screening by the channel.

## Model and conventions

Donor charges $+e$ of areal density $n$ lie in a thin plane at distance $d$ from a thin electron channel, in a medium of permittivity $\varepsilon$. Neutral donors are also present, so charge can move between donors. The charges are in equilibrium down to a temperature $T_0$ and are immobile below it. The electrons are degenerate, with one isotropic band of mass $m$, spin degeneracy two and Fermi wavevector $k$. Scattering is treated in the Born approximation. SI units are used.

For $N$ charges at positions $\mathbf R_j$ in area $A$, with $n=N/A$, let
$$\rho_{\mathbf q}=\sum_j e^{-i\mathbf q\cdot\mathbf R_j},\qquad S(q)=\frac{\langle|\rho_{\mathbf q}|^2\rangle}{N}\quad(q\neq0).$$
Random, independent positions give $S=1$.

## The structure factor at freezing

The two-dimensional transform of $1/r$ is $2\pi/q$, so the repulsion of two donor charges is
$$v(q)=\frac{e^2}{4\pi\varepsilon}\,\frac{2\pi}{q}=\frac{e^2}{2\varepsilon q}.$$
A dilute gas of charges has free energy per area $k_BT_0\,n\ln n$ plus terms linear in $n$. Its second derivative is $k_BT_0/n$. To second order in the density fluctuation, therefore,
$$\delta F=\frac1{2A}\sum_{\mathbf q}\left[\frac{k_BT_0}{n}+v(q)\right]|\rho_{\mathbf q}|^2 .$$
Since $\rho_{-\mathbf q}=\rho_{\mathbf q}^*$, each pair $\pm\mathbf q$ appears twice and contributes $[\dots]\,|\rho_{\mathbf q}|^2/A$. The real and imaginary parts of $\rho_{\mathbf q}$ each carry a mean energy $k_BT_0/2$, so $\langle|\rho_{\mathbf q}|^2\rangle=Ak_BT_0/[\dots]$. Division by $N=nA$ gives
$$S(q)=\frac{1}{1+nv(q)/k_BT_0}=\frac{q}{q+q_0},\qquad q_0=\frac{e^2n}{2\varepsilon k_BT_0}.$$

This is the Debye-Hückel result. It assumes weak coupling, measured by $\gamma=e^2\sqrt{\pi n}/(4\pi\varepsilon k_BT_0)$. A Monte Carlo simulation at $\gamma=0.2$, with one site in ten charged, gave 1.015 to 1.048 times this law over four groups of wavevectors.

## The potential in the channel

Away from the charged planes, a potential of wavevector $q$ obeys $\phi''=q^2\phi$ and decays as $e^{-q|z|}$. The bare donor potential energy in the channel has magnitude $v(q)e^{-qd}$. Let $U$ be the magnitude after screening. The electrons respond with density $DU$, where $D=m/(\pi\hbar^2)$ is their density of states, and this density reduces the potential:
$$U=ve^{-qd}-vDU .$$
Because $vD=q_s/q$ with $q_s=me^2/(2\pi\varepsilon\hbar^2)$,
$$U(q)=\frac{ve^{-qd}}{1+q_s/q}=\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s}.$$
The potential is attractive, but its sign drops out of $|U|^2$.

## The scattering rate

The matrix element between plane waves is $U(q)\rho_{\mathbf q}/A$. Its mean square is $NS\,U^2/A^2$. The golden rule, with final states $A\,d^2k'/(2\pi)^2$ and $k'dk'=m\,dE'/\hbar^2$, gives
$$\frac1\tau=\frac{2\pi}{\hbar}\,n\,\frac{m}{4\pi^2\hbar^2}\int_0^{2\pi}\!d\theta\,(1-\cos\theta)\,U^2S
=\frac{mn}{\pi\hbar^3}\int_0^{\pi}\!d\theta\,(1-\cos\theta)\,U^2S,$$
where $q=2k\sin(\theta/2)$. The last step uses the symmetry between $\theta$ and $2\pi-\theta$. The factor $1-\cos\theta$ measures the loss of forward momentum. Without it the integral is the single-particle rate $1/\tau_1$, which counts all scattering events.

Now let $kd\gg1$ and $q_sd\gg1$. The factor $e^{-2qd}$ keeps $q$ near $1/d$, which has three consequences:

- $1-\cos\theta=2\sin^2(\theta/2)=q^2/(2k^2)$, an identity, is small;
- $d\theta\simeq dq/k$, and the upper limit $2k$ may be replaced by infinity;
- $U\simeq e^2e^{-qd}/(2\varepsilon q_s)=(\pi\hbar^2/m)e^{-qd}$.

For random charges,
$$\frac1{\tau_{\rm r}}=\frac{mn}{\pi\hbar^3}\left(\frac{\pi\hbar^2}{m}\right)^2\frac1{2k^3}\int_0^\infty q^2e^{-2qd}dq
=\frac{\pi\hbar n}{2mk^3}\,\frac{2}{(2d)^3}=\frac{\pi\hbar n}{8m(kd)^3}.$$
In the same way $1/\tau_{1,\rm r}=(\pi\hbar n/mk)\int_0^\infty e^{-2qd}dq=\pi\hbar n/(2mkd)$.

## The correlation factor and its bounds

Let $x=q_0d$ and $t=2qd$, so that $S=t/(t+2x)$. The ratio of correlated to random transport rates is
$$R=\frac{\int_0^\infty t^2e^{-t}\,\frac{t}{t+2x}\,dt}{\int_0^\infty t^2e^{-t}dt}=\frac12\int_0^\infty\frac{t^3e^{-t}}{t+2x}\,dt .$$
For $x\gg1$ the denominator is nearly $2x$, and $\int_0^\infty t^3e^{-t}dt=6$ gives
$$R\simeq\frac12\,\frac{6}{2x}=\frac{3}{2q_0d}.$$

The error can be bounded. The function $t/(t+2x)$ is concave, so its average is at most its value at the average $t$. Under the normalized weight $t^2e^{-t}/2$ that average is 3. For the other side, write
$$R=3\int_0^\infty\frac{t^3e^{-t}}{6}\,\frac{dt}{t+2x}.$$
Here $1/(t+2x)$ is convex and the normalized weight has average 4. Hence
$$\frac{3}{2x+4}\le R\le\frac{3}{2x+3}.$$
The leading formula therefore overestimates $R$, by an amount between $3/(2x)$ and $2/x$ times $R$ itself. When $x\to0$, the integrand tends to $t^2e^{-t}$ and $R\to1$: the charges become random.

For the single-particle rate the weight is $e^{-t}$, with average 1, and the second form has weight $te^{-t}$, with average 2:
$$R_1=\int_0^\infty\frac{te^{-t}}{t+2x}dt,\qquad \frac1{2x+2}\le R_1\le\frac1{2x+1},\qquad R_1\simeq\frac1{2q_0d}.$$

Both leading factors equal $\langle q\rangle/q_0$, averaged over the random-donor scattering. The mean is $3/(2d)$ for transport and $1/(2d)$ for all events. Correlations suppress long waves most, and transport depends less on long waves, so it gains less.

Full angular integrals with $kd=300$, $q_sd=10^4$ and $q_0d=10^3$ give $q_0dR=1.497$ and $q_0dR_1=0.4995$, against limits of $3/2$ and $1/2$.

## Two consequences

The product $nR$ acts as a density of equivalent random donors:
$$nR\simeq\frac{3n}{2d}\,\frac{2\varepsilon k_BT_0}{e^2n}=\frac{3\varepsilon k_BT_0}{e^2d}.$$
The donor density has cancelled. Inserting this into $1/\tau_{\rm r}$ gives the leading mobility
$$\mu=\frac{e\tau}{m}=\frac{8e(kd)^3}{\pi\hbar\,(nR)}=\frac{8e^3k^3d^4}{3\pi\hbar\varepsilon k_BT_0}.$$
At fixed $k$, $d$ and $T_0$, more charged donors do not lower this leading mobility as long as most donor sites stay neutral. On a fixed set of sites, the pinned charge pattern described below lowers the mobility as the charged fraction grows.

The ratio of the two rates also changes:
$$\frac{\tau_{\rm r}}{\tau_{1,\rm r}}=(2kd)^2\quad\longrightarrow\quad\frac{\tau}{\tau_1}=\frac{(2kd)^2}{3}.$$
A measured ratio interpreted with the random-donor formula would thus give too small a distance $d$ in this model.

## Random donor sites

Charges can sit only on donors, whose positions are random. Let a fraction $f$ of the donors be charged and let $a=q_0/q$. A site's occupation has variance $f(1-f)$, so without interaction the thermal structure factor is $1-f$ instead of 1. The entropy cost in $\delta F$ becomes $k_BT_0/[n(1-f)]$, and the thermal part of $S$ becomes $(1-f)/[1+(1-f)a]$.

There is also a mean charge pattern $M_{\mathbf q}$ pinned by the sites. Without interaction it is $fD_{\mathbf q}$, where $D_{\mathbf q}$ is the density wave of the sites. The potential $vM_{\mathbf q}$ reduces it. In linear response, with the sites treated as uniform in the response,
$$M_{\mathbf q}=fD_{\mathbf q}-\frac{n(1-f)}{k_BT_0}vM_{\mathbf q}=\frac{fD_{\mathbf q}}{1+(1-f)a}.$$
There are $N/f$ random sites, so $\langle|D_{\mathbf q}|^2\rangle=N/f$ and
$$S=\frac{1-f}{1+(1-f)a}+\frac{f}{[1+(1-f)a]^2}.$$

For $f<1$ and small $q$, the first term tends to $q/q_0$ and the second falls as $q^2$. The factor $3/(2q_0d)$ then survives as the leading term, provided $(1-f)^2q_0d$ is large. For $f=1$ nothing can rearrange and $S=1$. At $f=0.8$ and $\gamma=0.2$, simulation gave on average 0.99 times this formula, but 1.34 times the Debye-Hückel law.

## A channel that screens during freezing

If the electrons are mobile at $T_0$, they weaken the repulsion between donor charges. A donor wave of unit amplitude induces the electron density $DU=q_se^{-qd}/(q+q_s)$. Its potential, reduced by another $e^{-qd}$, acts back on the donor plane:
$$v\;\to\;v\left[1-\frac{q_s}{q+q_s}e^{-2qd}\right].$$
For a perfectly metallic channel, $q_s\to\infty$ during freezing, and for large $q_0d$ one has $S\simeq q/[q_0(1-e^{-2qd})]$. Expanding the denominator as a geometric series,
$$\int_0^\infty\frac{t^3e^{-t}}{1-e^{-t}}dt=\sum_{j=1}^\infty\int_0^\infty t^3e^{-jt}dt=6\sum_{j=1}^\infty\frac1{j^4}=6\,\frac{\pi^4}{90}.$$
The transport factor is multiplied by $\pi^4/90=1.08$. For the single-particle rate the sum is $\sum j^{-2}$, and the multiplier is $\pi^2/6=1.64$. The long waves, which the channel screens best, matter more there.

## Worked example

Take round parameters: $m=0.07\,m_e$, relative permittivity 13, $3\times10^{11}$ electrons per cm², $10^{12}$ charged donors per cm² on twice as many sites, $d=40$ nm and $T_0=100$ K. The device is used at 4 K. These give $k=0.137$, $q_s=0.204$ and $q_0=0.808$ nm⁻¹. Then $kd=5.5$, $q_sd=8.1$ and
$$q_0d=0.808\times40=32.3,\qquad \frac{3}{2q_0d}=\frac{3}{64.6}=0.046 .$$

The small-angle integral gives 0.044, and the full angular integral 0.040. The last reduction comes from finite $q_s$. To first order $(1+q/q_s)^{-2}\simeq1-2q/q_s$, and the mean $q$ is $4/(2d)$ with correlations and $3/(2d)$ without. The ratio therefore changes by $-1/(q_sd)=-12\%$. The full integral shows $-8\%$, which includes higher orders and finite angles.

| Donor-limited mobility (cm²/Vs) | Leading | Full integral |
|---|---|---|
| random | $6.4\times10^5$ | $8.7\times10^5$ |
| Debye-Hückel | $1.4\times10^7$ | $2.2\times10^7$ |

Doubling the charged donors in the Debye-Hückel law, with $k$, $d$ and $T_0$ fixed, lowers the full correlated mobility by only 3%. The ratio $\tau/\tau_1$ falls from 147 to 50, close to the predicted factor of three. The value 147 lies at the edge of the Born approximation: for random donors the single-particle mean free path is 54 nm, shorter than the correlation length of their potential, about $2d=80$ nm.

## What the example leaves out

**Coupling and site disorder.** Here $\gamma=2.28$, which is not weak. Simulation at this coupling and $f=1/2$ gives $1.42\pm0.10$ times the Debye-Hückel $S$ at $qd=1.78$, and about 1.6 times at larger $q$; the uncertainty is a standard error over site arrangements. At $qd=1.78$ the thermal part is 0.93 of $q/q_0$, while the pinned part supplies 31% of $S$. The linear formula, with $a=32.3/1.78=18.1$, would give the pinned part only 9%, so it fails here.

With four times as many sites for the same charges, the pinned part drops to a few percent of its former size and the ratio to Debye-Hückel to between 1.1 and 1.2 for $qd$ from 1.8 to 4, rising slowly with $q$. The excess is therefore mainly site disorder.

The simulation does not reach smaller $q$. If the ratio is interpolated to 1 at $q=0$, the transport factor becomes 0.056; if it is held constant there, 0.059. Both exceed the Debye-Hückel value of 0.040 by 40 to 50%. Their last digit is not settled: a cell with twice as many charges, reaching $qd=1.26$, gives $0.058\pm0.003$. The interpolated value gives a mobility of $1.6\times10^7$ cm²/Vs.

**Channel screening at $T_0$.** For a two-dimensional gas $n_e=Dk_BT\ln(1+e^{\mu_c/k_BT})$, with $\mu_c$ the chemical potential. Thus $dn_e/d\mu_c=D(1-e^{-E_F/k_BT})$, where $E_F=n_e/D=10.3$ meV. At 100 K the screening wavevector falls to 0.142 nm⁻¹. Within the Debye-Hückel model, the transport factor rises from 0.040 to 0.044 and the single-particle factor from 0.014 to 0.023. The ratio $\tau/\tau_1$ is then 76 instead of 50, so correlations lower it by a factor of about two, not three.

**Channel thickness.** A Gaussian channel of rms thickness 4 nm, with its screening left unchanged, raises the correlated rate by only 4%. But thickness also weakens the repulsion between the electrons, which multiplies $q_s$ by the average of $e^{-q|z-z'|}$ over pairs of electrons. With this included, the Debye-Hückel rate rises by about 40%, and the mobility falls from $2.2\times10^7$ to $1.5\times10^7$ cm²/Vs. The random-donor rate rises by about 30%, so the transport factor changes only from 0.040 to 0.043.

**Smaller effects.** At 4 K, $k_BT/E_F=0.03$. The rms potential, from $n\int U^2S\,d^2q/(2\pi)^2$, is 1.5 meV for random and 0.25 meV for Debye-Hückel charges. Both are small beside $E_F$, as linear screening requires.

## Beside a real device

The parameters are roughly those of a high-mobility modulation-doped heterostructure with deep donors, whose charge freezes well above the temperature of use. The model takes each donor as neutral or singly positive; donors that can also bind two electrons, as the deep silicon donors (DX centres) of AlGaAs are generally taken to do, would need a separate calculation. In a real structure freezing is gradual, so $T_0$ is an effective parameter. The leading transport factor is proportional to it, but site disorder weakens this dependence: in a simulation of the example without channel screening, halving $T_0$ lowers the factor by about 40%.

In a real layer, remote donors are not the only scatterers. Random impurities of density $n_b$ throughout the material replace $ne^{-2qd}$ by $n_b\int e^{-2q|z|}dz=n_b/q$. For an assumed $n_b=10^{14}$ cm⁻³ and a channel of zero thickness, they alone limit the mobility to $1.3\times10^7$ cm²/Vs. Adding the two impurity rates gives $8\times10^5$ cm²/Vs with random donors and $8\times10^6$ cm²/Vs with Debye-Hückel donors. The combined mobility then gains a factor of about 10, although the donor rate itself falls by a factor of about 25. With the simulated structure factor the combined value is $7\times10^6$ cm²/Vs. A channel of 4 nm rms thickness, with its weaker screening, lowers the background-limited value and the sums for random and Debye-Hückel donors by about a quarter each, so the gain stays near 10. Acoustic phonons are left out of these sums. With GaAs-like constants and deformation potentials of 7 to 12 eV, they alone would limit the mobility at 4 K to roughly 1 to $3\times10^7$ cm²/Vs, which lowers the combined Debye-Hückel value by 20 to 40%. This estimate is for the 4 nm channel, includes piezoelectric coupling and screens both couplings; with an unscreened deformation potential the limit is about 0.7 to $1.6\times10^7$ cm²/Vs and the reduction 30 to 50%.

For such a structure, donor correlations belong in the calculation if neutral donors are available during cooling and $q_0d\gg1$. For a thin donor layer with about half the sites charged at this coupling, $3/(2q_0d)$ gives the rough size of the reduction, and a value better than some tens of percent needs the structure factor of the actual site arrangement. The spread of the donors in depth matters too. In the Debye-Hückel model, with the mean distance $d$ fixed, an rms spread of 2 nm raises the correlated rate by about 20%, and a uniform layer 20 nm thick doubles it. The numerical output below lists most of the values used here.

## Table of computed values

```
simulated S / Debye-Huckel, weak coupling: 1.015 to 1.048
f=0.8: simulated S / site-disorder formula: 0.994
f=0.8: simulated S / Debye-Huckel: 1.335
limit of q0 d x transport factor: 1.4969
limit of q0 d x single-particle factor: 0.4995
metallic channel, extra transport factor: 1.0823
metallic channel, extra single-particle factor: 1.6450
effective mass: 0.07 m_e; relative permittivity: 13.0
electron density: 3.0e+11 cm^-2
charged donors: 1.0e+12 cm^-2; donor sites: 2.0e+12 cm^-2
distance d: 40 nm; freezing temperature: 100 K
Fermi wavevector k: 0.1373 nm^-1; k d: 5.49
screening wavevector qs: 0.2035 nm^-1; qs d: 8.14
correlation wavevector q0: 0.8076 nm^-1; q0 d: 32.31
Fermi energy: 10.26 meV; coupling gamma: 2.28
transport factor 3/(2 q0 d): 0.0464
transport factor, small-angle integral: 0.0438
bounds on it: 0.0437 and 0.0444
transport factor, full angular integral: 0.0402
single-particle factor 1/(2 q0 d): 0.0155
single-particle factor, full integral: 0.0136
mobility, random, leading: 6.408e+05 cm2/Vs
mobility, random, full: 8.699e+05 cm2/Vs
mobility, correlated, leading: 1.380e+07 cm2/Vs
mobility, correlated, full: 2.163e+07 cm2/Vs
mobility, correlated, full, donors doubled: 2.106e+07 cm2/Vs
single-particle/transport rate, random, full: 146.9
single-particle/transport rate, correlated, full: 49.7
(2kd)^2: 120.6; (2kd)^2/3: 40.2
example, q d = 1.78: simulated S / Debye-Huckel 1.42 +- 0.10
example, q d = 2.51: simulated S / Debye-Huckel 1.59 +- 0.11
example, q d = 3.55: simulated S / Debye-Huckel 1.55 +- 0.13
example, q d = 3.97: simulated S / Debye-Huckel 1.65 +- 0.12
thermal part of S / (q/q0), same q d: 0.93 0.87 0.83 0.80
pinned share of S, same q d: 0.31 0.42 0.41 0.46
sites x4, q d = 1.78: simulated S / Debye-Huckel 1.11
sites x4: pinned part relative to example: 0.04
transport factor with simulated S: 0.0560
same, ratio held constant towards q=0: 0.0592
mobility with simulated S: 1.553e+07 cm2/Vs
channel screening wavevector at freezing: 0.1416 nm^-1
transport factor with channel screening: 0.0436
single-particle factor with channel screening: 0.0226
rms channel thickness: 4 nm; factor with it: 0.0409
change of correlated rate by thickness: 4.3 %
background impurities: 1.0e+14 cm^-3
mobility from background alone: 1.289e+07 cm2/Vs
mobility, correlated donors + background: 8.077e+06 cm2/Vs
mobility, random donors + background: 8.149e+05 cm2/Vs
kB T / Fermi energy at 4 K: 0.0336
rms potential, random charges: 1.531 meV
rms potential, correlated charges: 0.251 meV
```
